# Energy lost per cycle in a creeping solder joint: test program

```python
"""Loss per cycle of a Maxwell element under imposed sinusoidal shear strain.

Result under test: W = pi*G*g0^2*x/(1+x^2), x = omega*tau, tau = eta/G,
with its only maximum at x = 1 and zero limits at both frequency extremes.
G: shear modulus, eta: viscosity, g0: strain amplitude, omega: angular
frequency, W: energy dissipated per unit volume in one steady cycle.
Scaled quantities: stress / (G*g0), energy density / (G*g0^2).
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

# Rough values for a tin-silver-copper joint near 373 K
G = 15e9                 # Pa
eta = 9e12               # Pa s
mismatch = 10e-6         # 1/K, difference of expansion coefficients
ripple = 3.0             # K, temperature amplitude
distance = 5e-3          # m, from the neutral point
height = 0.3e-3          # m
diameter = 0.4e-3        # m
temperature = 373.0      # K
tau = eta / G
g0 = mismatch * ripple * distance / height


def loss_formula(x):
    return np.pi * G * g0**2 * x / (1 + x**2)


# Time integration from rest, using the dashpot strain as the unknown
for x in (0.1, 0.5, 1.0, 3.0, 10.0):
    omega = x / tau
    period = 2 * np.pi / omega
    cycles = int(np.ceil(25 * tau / period)) + 1

    def dashpot_rate(t, v):
        return G * (np.sin(omega * t) - v) / eta

    samples = 512
    late = (cycles + np.arange(samples) / samples) * period
    early = np.linspace(0, period, 40)[1:]
    times = np.concatenate((early, late))
    run = solve_ivp(dashpot_rate, (0, late[-1]), [0.0], method="LSODA",
                    t_eval=times, rtol=1e-9, atol=1e-11)
    assert run.success
    dashpot = g0 * run.y[0]
    stress = G * (g0 * np.sin(omega * times) - dashpot)
    storage = G * x**2 / (1 + x**2)
    viscous = G * x / (1 + x**2)
    predicted = g0 * (storage * np.sin(omega * early)
                      + viscous * np.cos(omega * early)
                      - viscous * np.exp(-early / tau))
    assert np.allclose(stress[:len(early)], predicted, atol=1e-5 * G * g0)
    s = stress[len(early):]
    v = dashpot[len(early):]
    sine, cosine = np.sin(omega * late), np.cos(omega * late)
    storage_num = 2 * np.mean(s * sine) / g0
    viscous_num = 2 * np.mean(s * cosine) / g0
    assert abs(storage_num - storage) < 1e-5 * G
    assert abs(viscous_num - viscous) < 1e-5 * G
    work = period * np.mean(s * g0 * omega * cosine)
    dashpot_loss = period * np.mean(s**2 / eta)
    assert abs(work / loss_formula(x) - 1) < 1e-4
    assert abs(dashpot_loss / work - 1) < 1e-4
    dashpot_amplitude = np.sqrt(2 * np.mean(v**2))
    assert abs(dashpot_amplitude * np.sqrt(1 + x**2) / g0 - 1) < 1e-4
    stress_amplitude = g0 * np.hypot(storage_num, viscous_num)
    assert abs(np.pi * stress_amplitude * dashpot_amplitude / work - 1) < 1e-4
    stress_control = np.pi * stress_amplitude**2 / (eta * omega)
    assert abs(work / stress_control - 1) < 1e-4


def steady_loss(x, exponent=1, reference=1.0, thermal=0.0):
    """Scaled loop area of the periodic orbit, found by shooting.

    Creep rate is proportional to stress*|stress/reference|^(exponent-1);
    thermal is the amplitude of the logarithm of the creep rate.
    """
    def rhs(theta, y):
        creep = y[0] * abs(y[0] / reference)**(exponent - 1) / x
        creep *= np.exp(thermal * np.sin(theta))
        return [np.cos(theta) - creep, y[0] * np.cos(theta)]

    def after_cycle(start):
        orbit = solve_ivp(rhs, (0, 2 * np.pi), [start, 0.0],
                          method="LSODA", rtol=1e-8, atol=1e-10)
        assert orbit.success
        return orbit.y[:, -1]

    start = brentq(lambda a: after_cycle(a)[0] - a, -2, 2, xtol=1e-9)
    return after_cycle(start)[1]


def find_peak(**law):
    best = minimize_scalar(lambda q: -steady_loss(np.exp(q), **law),
                           bounds=(np.log(0.1), np.log(100)),
                           method="bounded", options={"xatol": 1e-4})
    return np.exp(best.x), -best.fun


x_peak, scaled_peak = find_peak()
assert abs(x_peak - 1) < 2e-3
assert abs(scaled_peak - np.pi / 2) < 1e-5
for x_half in (2 - np.sqrt(3), 2 + np.sqrt(3)):
    assert abs(steady_loss(x_half) / scaled_peak - 0.5) < 1e-5
slow, fast = steady_loss(0.01), steady_loss(100.0)
assert abs(slow / (np.pi * 0.01) - 1) < 1e-3
assert abs(fast / (np.pi / 100) - 1) < 1e-3
assert abs(fast * 100 / (2 * np.pi) - 0.5) < 1e-3   # mean power limit

# Board strip as a spring in series with the joint
board_modulus, board_thickness, pitch = 20e9, 1e-3, 0.8e-3
area = np.pi * diameter**2 / 4
joint_stiffness = G * area / height
board_stiffness = board_modulus * board_thickness * pitch / distance
stretch = 1 + joint_stiffness / board_stiffness
scan = np.geomspace(0.01, 100, 200001)
joint_complex = joint_stiffness * 1j * scan / (1 + 1j * scan)
total = 1 / (1 / joint_complex + 1 / board_stiffness)
x_board = scan[np.argmax(total.imag)]
board_ratio = total.imag.max() / (joint_stiffness / 2)
assert abs(x_board * stretch - 1) < 1e-3
assert abs(board_ratio * stretch - 1) < 1e-6

# Power-law creep matched at the stress amplitude of the linear peak
exponent = 5
match = 1 / np.sqrt(2)
x_power, power_peak = find_peak(exponent=exponent, reference=match)
x_double, double_peak = find_peak(exponent=exponent, reference=match / 2)
assert abs(x_double / x_power / 2**(exponent - 1) - 1) < 0.01
assert abs(double_peak / power_peak - 1) < 1e-4

# Viscosity following the temperature ripple
activation = 0.7         # eV
boltzmann = constants.k / constants.e
thermal = activation * ripple / (boltzmann * temperature**2)
x_thermal, thermal_peak = find_peak(thermal=thermal)

# Self-heating without heat loss, and shear-wave transit
density, specific_heat = 7400.0, 220.0
W_peak = loss_formula(1.0)
self_heating = W_peak / (density * specific_heat)
transit = height / np.sqrt(G / density)
assert self_heating < 0.01 * ripple and transit < 1e-6 * tau

peak_period = 2 * np.pi * tau / 60
print(f"Shear modulus: {G/1e9:.1f} GPa; viscosity: {eta:.2e} Pa s")
print(f"Expansion mismatch: {mismatch*1e6:.1f} ppm/K")
print(f"Temperature amplitude: {ripple:.1f} K about {temperature:.0f} K")
print(f"Distance from neutral point: {distance*1e3:.1f} mm")
print(f"Joint height: {height*1e3:.2f} mm; diameter: {diameter*1e3:.2f} mm")
print(f"Strain amplitude: {g0:.2e}")
print(f"Relaxation time: {tau:.1f} s")
print(f"Angular frequency at peak: {1/tau:.3e} rad/s")
print(f"Period at peak: {peak_period:.1f} min")
print(f"Elastic stress scale G*g0: {G*g0/1e6:.2f} MPa")
print(f"Stress amplitude at peak: {G*g0/np.sqrt(2)/1e6:.2f} MPa")
print(f"Dashpot strain amplitude at peak: {g0/np.sqrt(2):.3e}")
print(f"Peak loss per cycle: {W_peak/1e3:.3f} kJ/m3")
print(f"Joint volume: {area*height*1e9:.4f} mm3")
print(f"Peak loss per joint and cycle: {W_peak*area*height*1e6:.3f} uJ")
print(f"High-frequency mean power limit: {G*g0**2/(2*tau):.3f} W/m3")
print(f"Half-loss x values: {2-np.sqrt(3):.3f} and {2+np.sqrt(3):.3f}")
print(f"Peak x found by orbit solver: {x_peak:.4f}")
print(f"Peak scaled loss found by orbit solver: {scaled_peak:.5f}")
print("Period(min)  x  stress(MPa)  loss(kJ/m3)  mean power(W/m3)")
for minutes in (1, 10, 60, 600, 6000):
    x = 2 * np.pi * tau / (60 * minutes)
    loss = loss_formula(x)
    assert abs(steady_loss(x) * G * g0**2 / loss - 1) < 1e-4
    amplitude = G * g0 * x / np.sqrt(1 + x**2) / 1e6
    print(f"{minutes:5d}  {x:.4f}  {amplitude:.3f}  {loss/1e3:.4f}  "
          f"{loss/(60*minutes):.4f}")
print(f"Board modulus: {board_modulus/1e9:.1f} GPa")
print(f"Board strip thickness: {board_thickness*1e3:.1f} mm; "
      f"width: {pitch*1e3:.1f} mm")
print(f"Joint stiffness in pure shear: {joint_stiffness/1e6:.2f} N/um")
print(f"Board strip stiffness: {board_stiffness/1e6:.2f} N/um")
print(f"With board: relaxation time factor {stretch:.2f}")
print(f"With board: peak period {peak_period*stretch:.0f} min")
print(f"With board: peak loss ratio {board_ratio:.3f}")
print(f"Power-law exponent: {exponent}")
print(f"Power law: peak at x = {x_power:.3f}, "
      f"period {peak_period/x_power:.1f} min")
print(f"Power law: peak loss / linear peak = {power_peak/scaled_peak:.3f}")
print(f"Power law, doubled strain: peak frequency factor "
      f"{x_double/x_power:.2f}")
print(f"Activation energy: {activation:.2f} eV")
print(f"Creep-rate factor at hot extreme: {np.exp(thermal):.3f}")
print(f"Varying viscosity: peak x {x_thermal:.3f}, "
      f"loss ratio {thermal_peak/scaled_peak:.4f}")
print(f"Density: {density:.0f} kg/m3; "
      f"specific heat: {specific_heat:.0f} J/(kg K)")
print(f"Self-heating per cycle, no heat loss: {self_heating*1e3:.2f} mK")
print(f"Shear-wave transit time: {transit*1e6:.3f} us")
print("ALL CHECKS PASSED")
```

Output:

```
Shear modulus: 15.0 GPa; viscosity: 9.00e+12 Pa s
Expansion mismatch: 10.0 ppm/K
Temperature amplitude: 3.0 K about 373 K
Distance from neutral point: 5.0 mm
Joint height: 0.30 mm; diameter: 0.40 mm
Strain amplitude: 5.00e-04
Relaxation time: 600.0 s
Angular frequency at peak: 1.667e-03 rad/s
Period at peak: 62.8 min
Elastic stress scale G*g0: 7.50 MPa
Stress amplitude at peak: 5.30 MPa
Dashpot strain amplitude at peak: 3.536e-04
Peak loss per cycle: 5.890 kJ/m3
Joint volume: 0.0377 mm3
Peak loss per joint and cycle: 0.222 uJ
High-frequency mean power limit: 3.125 W/m3
Half-loss x values: 0.268 and 3.732
Peak x found by orbit solver: 1.0000
Peak scaled loss found by orbit solver: 1.57080
Period(min)  x  stress(MPa)  loss(kJ/m3)  mean power(W/m3)
    1  62.8319  7.499  0.1875  3.1242
   10  6.2832  7.407  1.8287  3.0478
   60  1.0472  5.424  5.8842  1.6345
  600  0.1047  0.781  1.2203  0.0339
 6000  0.0105  0.079  0.1234  0.0003
Board modulus: 20.0 GPa
Board strip thickness: 1.0 mm; width: 0.8 mm
Joint stiffness in pure shear: 6.28 N/um
Board strip stiffness: 3.20 N/um
With board: relaxation time factor 2.96
With board: peak period 186 min
With board: peak loss ratio 0.337
Power-law exponent: 5
Power law: peak at x = 0.508, period 123.6 min
Power law: peak loss / linear peak = 0.854
Power law, doubled strain: peak frequency factor 16.00
Activation energy: 0.70 eV
Creep-rate factor at hot extreme: 1.191
Varying viscosity: peak x 1.000, loss ratio 0.9931
Density: 7400 kg/m3; specific heat: 220 J/(kg K)
Self-heating per cycle, no heat loss: 3.62 mK
Shear-wave transit time: 0.211 us
ALL CHECKS PASSED
```
